# Potential and field in a depleted lateral drift film on a buried dielectric: a program that tests the result

```python
"""Depleted lateral drift film above a grounded buried dielectric.

Result under test: the depth-averaged film potential u(x) obeys
    u'' - u/lam^2 = -q N/eps_s,
    lam^2 = (eps_s/eps_i)*t*d + t^2/3,
with film thickness t, dielectric thickness d, donor density N,
film and dielectric permittivities eps_s and eps_i.
Ends: u(0)=0, u(L)=V. Plateau potential U = q N lam^2/eps_s.
Uniform doping gives field peaks at both ends exactly when V > U;
the peaks are equal, and the larger one least, when U = V/2.
Internal units: um, V, relative permittivity; N in cm^-3.
The reference is a two-dimensional finite-volume Poisson solution.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

# Example inputs: rough typical values for 4H-SiC on SiO2
EPS_S, EPS_I = 9.7, 3.9
FILM, OXIDE, LENGTH, BIAS = 2.0, 1.0, 15.0, 300.0
STEP = 0.05
# q/eps0 times a density in cm^-3, in V/um^2
VOLUME_CHARGE = const.e * 1e6 / const.epsilon_0 * 1e-12
# q/eps0 times a sheet density in cm^-2, in V/um
SHEET_CHARGE = const.e * 1e4 / const.epsilon_0 * 1e-6


def decay_length(eps_i=EPS_I):
    return np.sqrt(EPS_S / eps_i * FILM * OXIDE + FILM**2 / 3)


def end_fields(bias, plateau, lam, length):
    c, s = np.cosh(length / lam), np.sinh(length / lam)
    source = (plateau * (c - 1) + bias) / (lam * s)
    drain = (bias * c - plateau * (c - 1)) / (lam * s)
    return np.array([source, drain])


def profile(x, bias, plateau, lam, length):
    s = np.sinh(length / lam)
    return (plateau * (1 - np.sinh((length - x) / lam) / s)
            + (bias - plateau) * np.sinh(x / lam) / s)


def stiffness(link):
    """One-dimensional flux matrix with free ends."""
    main = np.r_[link, 0.0] + np.r_[0.0, link]
    return diags([-link, main, -link], [-1, 0, 1])


def solve_stack(bias, doping, sheet=0.0, eps_i=EPS_I, length=LENGTH,
                eps_vertical=EPS_S, cover=0.0):
    """Full 2D potential; dielectric continues below both contacts."""
    h, pad = STEP, 3.0
    nc, nf, no = (int(round(v / h)) for v in (cover, FILM, OXIDE))
    x = np.arange(int(round((length + 2 * pad) / h)) + 1) * h - pad
    ex = np.r_[np.full(nc, eps_i), np.full(nf, EPS_S), np.full(no, eps_i)]
    ey = ex.copy()
    ey[nc:nc + nf] = eps_vertical
    in_film = np.r_[np.zeros(nc), np.ones(nf), np.zeros(no)]
    row_eps = 0.5 * (np.r_[ex, 0.0] + np.r_[0.0, ex])
    row_film = 0.5 * (np.r_[in_film, 0.0] + np.r_[0.0, in_film])
    nx, ny = len(x), len(ex) + 1
    column = np.ones(nx)
    column[[0, -1]] = 0.5
    matrix = (kron(stiffness(np.ones(nx - 1)), diags(row_eps))
              + kron(diags(column), stiffness(ey))).tocsr()
    density = doping(x) if callable(doping) else np.full(nx, doping)
    load = np.outer(column * density * VOLUME_CHARGE * h**2, row_film)
    load[:, nc + nf] += column * sheet * SHEET_CHARGE * h
    phi = np.zeros((nx, ny))
    fixed = np.zeros((nx, ny), dtype=bool)
    fixed[x < 1e-9, nc:nc + nf + 1] = True
    fixed[x > length - 1e-9, nc:nc + nf + 1] = True
    phi[x > length - 1e-9, nc:nc + nf + 1] = bias
    fixed[:, -1] = True
    phi[:, -1] = 0.0
    flat, free = phi.ravel(), ~fixed.ravel()
    rhs = load.ravel() - matrix @ flat
    flat[free] = spsolve(matrix[free][:, free].tocsc(), rhs[free],
                         permc_spec="MMD_AT_PLUS_A")
    phi = flat.reshape(nx, ny)
    inside = (x > -1e-9) & (x < length + 1e-9)
    film = phi[inside, nc:nc + nf + 1]
    weights = np.ones(nf + 1)
    weights[[0, -1]] = 0.5
    mean = film @ weights / nf
    substrate_field = np.max(phi[:, -2]) / h
    return x[inside], mean, film, substrate_field


def field_of(x, mean):
    return np.gradient(mean, x, edge_order=2)


def solve_line(bias, plateau, lam, n=3000):
    """Finite-difference solution of the reduced equation."""
    x = np.linspace(0, LENGTH, n + 1)
    h = x[1]
    band = np.ones((3, n - 1))
    band[1] = -2 - (h / lam)**2
    rhs = np.full(n - 1, -plateau * (h / lam)**2)
    rhs[-1] -= bias
    return x, np.r_[0.0, solve_banded((1, 1), band, rhs), bias]


lam = decay_length()
plateau = BIAS / 2
doping = plateau * EPS_S / (VOLUME_CHARGE * lam**2)
formula_ends = end_fields(BIAS, plateau, lam, LENGTH)

# Closed solution and end fields against the discretized equation
for trial in (60.0, 150.0, 260.0):
    x1, u1 = solve_line(BIAS, trial, lam)
    f1 = field_of(x1, u1)
    assert np.allclose(u1, profile(x1, BIAS, trial, lam, LENGTH), atol=1e-3)
    assert np.allclose(f1[[0, -1]], end_fields(BIAS, trial, lam, LENGTH),
                       rtol=1e-4, atol=1e-3)

# Three regimes of the reduced equation: over-full potential, one peak,
# two peaks. In two dimensions this film is fully depleted only from
# about 220 V, where it already has two peaks.
threshold = 1 - 1 / np.cosh(LENGTH / lam)
assert 0.99 < threshold < 0.998
x1, u1 = solve_line(0.99 * plateau, plateau, lam)
assert u1.max() > u1[-1] and field_of(x1, u1)[-1] < 0
x1, u1 = solve_line(0.998 * plateau, plateau, lam)
f1 = field_of(x1, u1)
assert f1.min() > 0 and np.argmin(f1) == len(f1) - 1
x1, u1 = solve_line(1.01 * plateau, plateau, lam)
f1 = field_of(x1, u1)
lowest = np.argmin(f1)
assert 0 < lowest < len(f1) - 1 and f1[-1] > f1[lowest]
assert abs(u1[lowest] - plateau) < 0.01

# Numerical search for the plateau that makes the largest field least
search = minimize_scalar(
    lambda p: np.max(field_of(*solve_line(BIAS, p, lam))),
    bounds=(20, 280), method="bounded", options={"xatol": 1e-4})
assert abs(search.x / plateau - 1) < 1e-3
peak_formula = BIAS / (2 * lam) / np.tanh(LENGTH / (2 * lam))
middle_formula = BIAS / (2 * lam * np.sinh(LENGTH / (2 * lam)))
x1, u1 = solve_line(BIAS, plateau, lam)
f1 = field_of(x1, u1)
assert abs(f1.max() / peak_formula - 1) < 1e-4
assert abs(f1.min() / middle_formula - 1) < 1e-3

# Example in two dimensions; end corrections are finite here
x, mean, film, substrate_field = solve_stack(BIAS, doping)
field = field_of(x, mean)
ends = field[[0, -1]]
assert np.max(np.abs(ends / formula_ends - 1)) < 0.20
assert field.min() < 0.5 * ends.min()
assert film.max() <= BIAS + 1e-6 and film.min() >= -1e-6
profile_error = np.max(np.abs(mean - profile(x, BIAS, plateau, lam, LENGTH)))

# A weak dielectric brings the closure into its accurate limit
weak_eps, weak_length = EPS_I / 8, 40.0
weak_lam = decay_length(weak_eps)
weak_doping = plateau * EPS_S / (VOLUME_CHARGE * weak_lam**2)
xw, mw, _, _ = solve_stack(BIAS, weak_doping, eps_i=weak_eps,
                           length=weak_length)
weak_ends = field_of(xw, mw)[[0, -1]]
weak_error = np.max(np.abs(
    weak_ends / end_fields(BIAS, plateau, weak_lam, weak_length) - 1))
assert weak_error < 0.03

# Slowest mode: transcendental condition, expansion and 2D decay
wave = brentq(lambda k: EPS_S * np.tan(k * FILM) * np.tan(k * OXIDE)
              - EPS_I, 1e-6, 0.99 * np.pi / (2 * max(FILM, OXIDE)))
mode_length = 1 / wave
expanded_length = np.sqrt(lam**2 + OXIDE**2 / 3)
assert abs(expanded_length / mode_length - 1) < 0.01
xd, md, _, _ = solve_stack(BIAS, 0.0)
i, j = np.argmin(abs(xd - 9)), np.argmin(abs(xd - 12))
measured_length = (xd[j] - xd[i]) / np.log(md[j] / md[i])
assert abs(measured_length / mode_length - 1) < 0.02

# Separate responses to donors and to fixed interface charge
centre_factor = 1 - 1 / np.cosh(LENGTH / (2 * lam))
middle = len(x) // 2
_, donor_mean, _, _ = solve_stack(0.0, doping)
assert abs(donor_mean[middle] / (plateau * centre_factor) - 1) < 0.03
interface_density = 5e11
shift = interface_density * SHEET_CHARGE * OXIDE / EPS_I
_, sheet_mean, _, _ = solve_stack(0.0, 0.0, sheet=interface_density)
assert abs(sheet_mean[middle] / (shift * centre_factor) - 1) < 0.03
sheet_ends = (field_of(x, mean + sheet_mean))[[0, -1]]

# Linear grading removes the two large peaks
end_doping = EPS_S * BIAS / (VOLUME_CHARGE * lam**2)
_, graded_mean, _, _ = solve_stack(
    BIAS, lambda s: end_doping * np.clip(s / LENGTH, 0, 1))
graded = field_of(x, graded_mean)
central = (x > LENGTH / 4) & (x < 3 * LENGTH / 4)
assert np.max(np.abs(graded[central] * LENGTH / BIAS - 1)) < 0.10
assert graded.max() < 0.7 * ends.max()

# Without buried coupling the drain peak disappears
free_bias = 3000.0
_, free_mean, _, _ = solve_stack(free_bias, doping, eps_i=1e-6)
free_field = field_of(x, free_mean)
slope = VOLUME_CHARGE * doping / EPS_S
free_expected = free_bias / LENGTH + slope * (LENGTH / 2 - x)
assert np.allclose(free_field, free_expected, rtol=2e-3, atol=0.1)
assert np.argmin(free_field) == len(x) - 1

# Effects outside the reduced model, with rough material inputs
_, cover_mean, _, _ = solve_stack(BIAS, doping, cover=5.0)
cover_field = field_of(x, cover_mean)
assert cover_field.min() < 0.5 * cover_field[[0, -1]].min()
eps_c = 10.2
_, aniso_mean, _, _ = solve_stack(BIAS, doping, eps_vertical=eps_c)
aniso_ends = field_of(x, aniso_mean)[[0, -1]]
aniso_change = 100 * np.max(np.abs(aniso_ends / ends - 1))

# Total local field in the lowest row of film cells.
# The ionization integral is not converged at the singular drain corner,
# and larger basal-plane coefficients can take it above 1, so it shows
# no margin against avalanche.
upper, lower = film[:, -2], film[:, -1]
lateral = 0.5 * (np.diff(upper) + np.diff(lower)) / STEP
vertical = 0.5 * ((upper - lower)[1:] + (upper - lower)[:-1]) / STEP
local = np.hypot(lateral, vertical)
cell_x = 0.5 * (x[1:] + x[:-1])
near_drain = local[np.argmin(abs(cell_x - (LENGTH - 0.225)))]
alpha_prefactor, alpha_field = 3e6, 1.7e7
alpha = alpha_prefactor * np.exp(-alpha_field / (local * 1e4))
ionization = np.sum(alpha) * STEP * 1e-4
assert ionization < 1

body_doping = 1e18
body_drop = EPS_S * ends[0]**2 / (2 * VOLUME_CHARGE * body_doping)
gap, band_density = 3.26, 2e19


def intrinsic(temp):
    kt = const.k * temp / const.e
    return band_density * (temp / 300)**1.5 * np.exp(-gap / (2 * kt))


built_in = (const.k * 300 / const.e
            * np.log(body_doping * doping / intrinsic(300)**2))
barrier, tunnel_mass = 3.1 * const.e, 0.42 * const.m_e
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass) * barrier**1.5
                   / (3 * const.hbar * const.e * substrate_field * 1e6))


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("film relative permittivity", EPS_S, "", ".1f")
show("dielectric relative permittivity", EPS_I, "", ".1f")
show("film thickness", FILM, "um", ".1f")
show("dielectric thickness", OXIDE, "um", ".1f")
show("drift length", LENGTH, "um", ".1f")
show("drain bias", BIAS, "V", ".0f")
show("lambda squared", lam**2, "um^2")
show("lambda", lam, "um")
show("L/lambda", LENGTH / lam, "")
show("balanced plateau U", plateau, "V", ".1f")
show("balanced doping", doping, "cm^-3", ".3e")
show("balanced dose", doping * FILM * 1e-4, "cm^-2", ".3e")
show("full-depletion bias, reduced model only", plateau * threshold, "V", ".2f")
show("one-peak window, reduced model only", plateau * (1 - threshold), "V", ".2f")
show("formula end field", peak_formula, "V/um", ".2f")
show("formula end field", peak_formula / 100, "MV/cm")
show("formula middle field", middle_formula, "V/um", ".2f")
show("uniform field V/L", BIAS / LENGTH, "V/um", ".2f")
show("2D mean source field", ends[0], "V/um", ".2f")
show("2D mean drain field", ends[1], "V/um", ".2f")
show("2D minimum mean field", field.min(), "V/um", ".2f")
show("largest mean-potential error", profile_error, "V", ".2f")
show("largest end error, eps_i/8 test", 100 * weak_error, "%", ".2f")
show("slowest-mode length", mode_length, "um")
show("expanded mode length", expanded_length, "um")
show("decay length from 2D solution", measured_length, "um")
show("graded doping at drain", end_doping, "cm^-3", ".3e")
show("graded film, 2D middle field", graded[middle], "V/um", ".2f")
show("graded film, 2D largest mean field", graded.max(), "V/um", ".2f")
show("uncoupled film, test bias", free_bias, "V", ".0f")
show("uncoupled film, source field", free_field[0], "V/um", ".1f")
show("uncoupled film, drain field", free_field[-1], "V/um", ".1f")
show("5 um oxide cover, source field", cover_field[0], "V/um", ".2f")
show("5 um oxide cover, drain field", cover_field[-1], "V/um", ".2f")
show("5 um oxide cover, minimum field", cover_field.min(), "V/um", ".2f")
show("rough interface charge density", interface_density, "cm^-2", ".1e")
show("plateau shift by interface charge", shift, "V", ".2f")
show("with interface charge, source field", sheet_ends[0], "V/um", ".2f")
show("with interface charge, drain field", sheet_ends[1], "V/um", ".2f")
show("rough vertical film permittivity", eps_c, "", ".1f")
show("largest end change by anisotropy", aniso_change, "%", ".2f")
show("rough p-body doping", body_doping, "cm^-3", ".1e")
show("voltage dropped in p-body", body_drop, "V", ".2f")
show("rough built-in potential, 300 K", built_in, "V", ".2f")
show("film field 0.2 um from drain corner", near_drain / 100, "MV/cm", ".2f")
show("rough ionization prefactor", alpha_prefactor, "cm^-1", ".1e")
show("rough ionization field", alpha_field / 1e6, "MV/cm", ".1f")
show("ionization integral, not grid-converged", ionization, "", ".2e")
show("largest oxide field at substrate", substrate_field / 100, "MV/cm", ".2f")
show("rough tunnelling barrier", barrier / const.e, "eV", ".1f")
show("rough tunnelling mass", tunnel_mass / const.m_e, "m_e", ".2f")
show("tunnelling exponent", tunnel_exponent, "", ".1f")
show("rough band gap", gap, "eV", ".2f")
show("rough band density, 300 K", band_density, "cm^-3", ".1e")
show("rough intrinsic density, 450 K", intrinsic(450), "cm^-3", ".1e")
show("2D grid step", STEP, "um", ".2f")
print("every check passed")
```

Running it gives:

```
film relative permittivity: 9.7
dielectric relative permittivity: 3.9
film thickness: 2.0 um
dielectric thickness: 1.0 um
drift length: 15.0 um
drain bias: 300 V
lambda squared: 6.308 um^2
lambda: 2.512 um
L/lambda: 5.972
balanced plateau U: 150.0 V
balanced doping: 1.275e+16 cm^-3
balanced dose: 2.550e+12 cm^-2
full-depletion bias, reduced model only: 149.24 V
one-peak window, reduced model only: 0.76 V
formula end field: 60.03 V/um
formula end field: 0.600 MV/cm
formula middle field: 6.04 V/um
uniform field V/L: 20.00 V/um
2D mean source field: 59.70 V/um
2D mean drain field: 60.42 V/um
2D minimum mean field: 6.34 V/um
largest mean-potential error: 1.17 V
largest end error, eps_i/8 test: 0.05 %
slowest-mode length: 2.575 um
expanded mode length: 2.577 um
decay length from 2D solution: 2.573 um
graded doping at drain: 2.550e+16 cm^-3
graded film, 2D middle field: 20.00 V/um
graded film, 2D largest mean field: 21.05 V/um
uncoupled film, test bias: 3000 V
uncoupled film, source field: 378.4 V/um
uncoupled film, drain field: 21.6 V/um
5 um oxide cover, source field: 60.81 V/um
5 um oxide cover, drain field: 63.45 V/um
5 um oxide cover, minimum field: 7.82 V/um
rough interface charge density: 5.0e+11 cm^-2
plateau shift by interface charge: 23.20 V
with interface charge, source field: 68.88 V/um
with interface charge, drain field: 51.24 V/um
rough vertical film permittivity: 10.2
largest end change by anisotropy: 1.27 %
rough p-body doping: 1.0e+18 cm^-3
voltage dropped in p-body: 0.96 V
rough built-in potential, 300 K: 2.99 V
film field 0.2 um from drain corner: 1.44 MV/cm
rough ionization prefactor: 3.0e+06 cm^-1
rough ionization field: 17.0 MV/cm
ionization integral, not grid-converged: 1.68e-02
largest oxide field at substrate: 3.00 MV/cm
rough tunnelling barrier: 3.1 eV
rough tunnelling mass: 0.42 m_e
tunnelling exponent: 80.5
rough band gap: 3.26 eV
rough band density, 300 K: 2.0e+19 cm^-3
rough intrinsic density, 450 K: 2.0e+01 cm^-3
2D grid step: 0.05 um
every check passed
```
